# Reflectivity and purple colour of a Drude–Lorentz model of AuAl2: verification in Python

```python
"""Purple reflection colour from a Drude plus Lorentz dielectric function.

Result under test: a metal with
  eps(E) = eps_inf - Ep^2/(E^2 + i g E) + S E0^2/(E0^2 - E^2 - i G E)
whose real part crosses zero slightly above 2 eV, with a Lorentz line in the
violet, has its reflectivity minimum in the green and a purple colour.
Symbols: E photon energy (eV), Ep plasma energy, g Drude damping, S static
strength of the Lorentz line, E0 its energy, G its width, R reflectivity at
normal incidence from air. Round model parameters represent AuAl2.
Colour: CIE 1931 observer in a multi-lobe Gaussian approximation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

HC = const.h * const.c / const.e * 1e9      # eV nm
BASE = dict(eps_inf=3.0, Ep=6.3, g=0.2, S=3.0, E0=3.0, G=0.6)


def eps(E, p=BASE):
    drude = -p["Ep"]**2 / (E**2 + 1j * p["g"] * E)
    bound = p["S"] * p["E0"]**2 / (p["E0"]**2 - E**2 - 1j * p["G"] * E)
    return p["eps_inf"] + drude + bound


def refl_from_eps(e):
    m = np.abs(e)
    f = np.sqrt(2 * (m + np.real(e))) / (1 + m)
    return (1 - f) / (1 + f)


def refl(E, p=BASE):
    return refl_from_eps(eps(E, p))


def zero_crossing(p=BASE):
    return brentq(lambda E: eps(E, p).real, 1.5, 2.6)


def find_dip(p=BASE):
    res = minimize_scalar(lambda E: refl(E, p), bounds=(1.8, 2.8),
                          method="bounded", options={"xatol": 1e-9})
    return res.x, res.fun


def best_eps1(e2):
    return (2 + np.sqrt(1 + 3 * e2**2)) / 3


def floor_refl(e2):
    e1 = best_eps1(e2)
    n = np.sqrt((3 * e1 - 1) / 2)
    return (e1 - n) / (e1 + n)


def lobe(w, centre, left, right):
    width = np.where(w < centre, left, right)
    return np.exp(-0.5 * ((w - centre) / width)**2)


def observer(w):
    x = (1.056 * lobe(w, 599.8, 37.9, 31.0) + 0.362 * lobe(w, 442.0, 16.0, 26.7)
         - 0.065 * lobe(w, 501.1, 20.4, 26.2))
    y = 0.821 * lobe(w, 568.8, 46.9, 40.5) + 0.286 * lobe(w, 530.9, 16.3, 31.1)
    z = 1.217 * lobe(w, 437.0, 11.8, 36.0) + 0.681 * lobe(w, 459.0, 26.0, 13.8)
    return np.array([x, y, z])


WL = np.arange(380.0, 781.0, 1.0)           # nm
CMF = observer(WL)
EQUAL = np.ones_like(WL)


def tristimulus(R, light=EQUAL):
    return trapezoid(CMF * R * light, WL, axis=1) / trapezoid(CMF[1] * light, WL)


def lab(R, light=EQUAL):
    ratio = tristimulus(R, light) / tristimulus(np.ones_like(WL), light)
    assert ratio.min() > 0.009              # cube-root branch of CIELAB
    fx, fy, fz = np.cbrt(ratio)
    return np.array([116 * fy - 16, 500 * (fx - fy), 200 * (fy - fz)])


def chromaticity(v):
    return v[:2] / v.sum()


# --- dielectric function from the equations of motion, in the time domain
E_test = 2.3


def amplitude(E0, damping):
    def motion(t, y):
        return [y[1], -E0**2 * y[0] - damping * y[1] + np.exp(-1j * E_test * t)]
    t_end = 150.0
    sol = solve_ivp(motion, (0, t_end), np.zeros(2, complex), method="DOP853",
                    rtol=1e-9, atol=1e-11)
    return sol.y[1, -1] * np.exp(1j * E_test * t_end) / (-1j * E_test)


eps_time = (BASE["eps_inf"] + BASE["Ep"]**2 * amplitude(0.0, BASE["g"])
            + BASE["S"] * BASE["E0"]**2 * amplitude(BASE["E0"], BASE["G"]))
assert abs(eps_time - eps(E_test)) < 1e-5

# --- causality: real part from a principal-value integral of the imaginary part
near = quad(lambda u: u * eps(u).imag / (u + E_test), 1e-9, 20.0,
            weight="cauchy", wvar=E_test, limit=400)[0]
far = quad(lambda u: u * eps(u).imag / (u**2 - E_test**2), 20.0, np.inf)[0]
eps1_kk = BASE["eps_inf"] + 2 / np.pi * (near + far)
assert abs(eps1_kk - eps(E_test).real) < 1e-4

# --- reflectivity from field continuity, with energy balance
for E in (1.7, 2.1, 2.3, 2.9):
    N = np.sqrt(eps(E))
    r, t = np.linalg.solve(np.array([[-1, 1], [1, N]]), np.array([1, 1]))
    assert abs(abs(r)**2 - refl(E)) < 1e-12
    assert abs(1 - abs(r)**2 - N.real * abs(t)**2) < 1e-12

# --- zero crossings and undamped estimate
E_zero = zero_crossing()
E_zero2 = brentq(lambda E: eps(E).real, 2.7, 3.1)
a4 = BASE["eps_inf"]
a2 = (BASE["eps_inf"] + BASE["S"]) * BASE["E0"]**2 + BASE["Ep"]**2
a0 = (BASE["Ep"] * BASE["E0"])**2
E_zero_undamped = np.sqrt((a2 - np.sqrt(a2**2 - 4 * a4 * a0)) / (2 * a4))
weak = dict(BASE, g=1e-5, G=1e-5)
assert abs(zero_crossing(weak) - E_zero_undamped) < 1e-7
assert abs(E_zero - E_zero_undamped) < 0.05

# --- least reflectivity at fixed absorption, by direct minimization
for e2 in (0.3, 1.0, 3.0, 6.0):
    res = minimize_scalar(lambda e1: refl_from_eps(e1 + 1j * e2),
                          bounds=(-5, 15), method="bounded",
                          options={"xatol": 1e-9})
    assert abs(res.x - best_eps1(e2)) < 1e-4
    assert abs(res.fun - floor_refl(e2)) < 1e-10

# --- the dip and the balance of the two slopes there
E_dip, R_dip = find_dip()
e_dip = eps(E_dip)
N_dip = np.sqrt(e_dip)
h = 1e-5
slope = (eps(E_dip + h) - eps(E_dip - h)) / (2 * h)
m, e1, e2 = abs(e_dip), e_dip.real, e_dip.imag
term1 = (1 + m - 2 * e1) / (2 * m * (1 + m)) * slope.real
term2 = e2 * (1 - m - 2 * e1) / (2 * m * (1 + m) * (m + e1)) * slope.imag
assert abs(term1 + term2) < 1e-4 and term1 > 0.01
E_floor = brentq(lambda E: eps(E).real - best_eps1(eps(E).imag), E_zero, 2.6)
assert E_zero < E_dip < E_floor
assert 500 < HC / E_dip < 565
R_vis = refl(HC / WL)
assert np.all(R_vis >= floor_refl(eps(HC / WL).imag) - 1e-12)
assert abs(WL[np.argmin(R_vis)] - HC / E_dip) < 1.0

# --- colour: observer checks, then integration in energy as a second road
white = tristimulus(np.ones_like(WL))
white_xy = chromaticity(white)
assert np.all(abs(white_xy - 1 / 3) < 1e-3)
assert abs(WL[np.argmax(CMF[1])] - 555) < 5
XYZ = tristimulus(R_vis)
for i in range(3):
    top = quad(lambda E: refl(E) * observer(HC / E)[i] * HC / E**2,
               HC / 780, HC / 380, limit=300)[0]
    bottom = quad(lambda E: observer(HC / E)[1] * HC / E**2,
                  HC / 780, HC / 380, limit=300)[0]
    assert abs(top / bottom - XYZ[i]) < 2e-4
xy = chromaticity(XYZ)
L, a, b = lab(R_vis)
chroma, hue = np.hypot(a, b), np.degrees(np.arctan2(b, a)) % 360

# purple: between the blue and red ends of the locus as seen from white
blue_end, red_end = (chromaticity(observer(w)) for w in (440.0, 640.0))
mix = np.linalg.solve(np.column_stack([blue_end - white_xy, red_end - white_xy]),
                      xy - white_xy)
assert np.all(mix > 0) and a > 0 and b < 0


def opposite(w):
    d, s = white_xy - xy, chromaticity(observer(w)) - white_xy
    return d[0] * s[1] - d[1] * s[0]


wl_comp = brentq(opposite, 500.0, 560.0)
assert np.dot(white_xy - xy, chromaticity(observer(wl_comp)) - white_xy) > 0

# approximate display colour, white point scaled to that of sRGB
to_rgb = np.array([[3.2406, -1.5372, -0.4986], [-0.9689, 1.8758, 0.0415],
                   [0.0557, -0.2040, 1.0570]])
srgb_white = np.array([0.9505, 1.0, 1.0890])
assert np.all(abs(to_rgb @ srgb_white - 1) < 2e-3)
linear = np.clip(to_rgb @ (XYZ / white * srgb_white), 0, 1)
rgb = 255 * np.where(linear <= 0.0031308, 12.92 * linear,
                     1.055 * linear**(1 / 2.4) - 0.055)
assert rgb[0] > rgb[1] and rgb[2] > rgb[1]

# --- controls that separate the causes
bound_at_zero = BASE["Ep"]**2 / (E_zero**2 + BASE["g"]**2)
flat = dict(BASE, S=0.0, eps_inf=bound_at_zero)
assert abs(zero_crossing(flat) - E_zero) < 1e-9
lab_flat = lab(refl(HC / WL, flat))
assert lab_flat[2] > 0                      # weak blue: red, at the border of purple
no_drude = dict(BASE, Ep=0.0)
R_no_drude = refl(HC / WL, no_drude)
assert np.argmin(R_no_drude) == len(WL) - 1  # no dip inside the visible
lab_no_drude = lab(R_no_drude)
lossy = dict(BASE, g=2 * BASE["g"])
lab_lossy = lab(refl(HC / WL, lossy))
R_dip_lossy = find_dip(lossy)[1]
assert R_dip_lossy > R_dip and np.hypot(*lab_lossy[1:]) < chroma
metres = WL * 1e-9
thermal = metres**-5 / np.expm1(const.h * const.c / (metres * const.k * 6500))
thermal /= thermal.max()
lab_thermal = lab(R_vis, thermal)
assert lab_thermal[1] > 0 and lab_thermal[2] < 0
scan = []
for Ep in (5.8, 6.3, 6.8):
    p = dict(BASE, Ep=Ep)
    scan.append((Ep, zero_crossing(p), find_dip(p)[0], *lab(refl(HC / WL, p))))
assert scan[0][1] < scan[1][1] < scan[2][1]
assert scan[0][2] < scan[1][2] < scan[2][2]

# --- output
print("Parameters (energies in eV):", BASE)
print(f"hc = {HC:.3f} eV nm")
print(f"eps at 2.3 eV: formula {eps(E_test):.5f}, time domain {eps_time:.5f}")
print(f"eps1 at 2.3 eV from Kramers-Kronig: {eps1_kk:.5f}")
print(f"Upward zero of eps1: {E_zero:.4f} eV = {HC/E_zero:.1f} nm")
print(f"Undamped estimate of this zero: {E_zero_undamped:.4f} eV")
print(f"Downward zero inside Lorentz line: {E_zero2:.4f} eV")
print(f"eps2 and R at upward zero: {eps(E_zero).imag:.3f}, {refl(E_zero):.4f}")
print("Wavelength (nm), E (eV), eps1, eps2, R:")
for w in (700, 650, 600, 550, 500, 450, 420):
    e = eps(HC / w)
    print(f"  {w}  {HC/w:.4f}  {e.real:8.3f}  {e.imag:7.3f}  {refl(HC/w):.4f}")
print(f"Dip: E = {E_dip:.4f} eV = {HC/E_dip:.1f} nm, R = {R_dip:.4f}")
print(f"At dip: eps1 = {e1:.4f}, eps2 = {e2:.4f}, |eps| = {m:.4f}")
print(f"At dip: n = {N_dip.real:.4f}, k = {N_dip.imag:.4f}")
print(f"Slopes at dip: eps1' = {slope.real:.3f}, eps2' = {slope.imag:.3f} per eV")
print(f"Balance terms at dip: {term1:.4f} and {term2:.4f} per eV")
print(f"Floor of R for eps2 at dip: {floor_refl(e2):.4f}")
print(f"eps1 that would reach this floor: {best_eps1(e2):.4f}")
print(f"Lowest energy where spectrum touches its floor: {E_floor:.4f} eV")
print(f"R at that energy: {refl(E_floor):.4f}")
print("White X, Y, Z:", np.round(white, 4), " x, y:", np.round(white_xy, 4))
print("Sample X, Y, Z:", np.round(XYZ, 4), " x, y:", np.round(xy, 4))
print(f"CIELAB L*, a*, b*: {L:.2f}, {a:.2f}, {b:.2f}")
print(f"Chroma {chroma:.2f}, hue angle {hue:.1f} degrees")
print("Locus x, y at 440 nm:", np.round(blue_end, 4))
print("Locus x, y at 640 nm:", np.round(red_end, 4))
print(f"Weights on blue and red ends: {mix[0]:.4f}, {mix[1]:.4f}")
print(f"Complementary wavelength: {wl_comp:.1f} nm")
print("Approximate sRGB (0 to 255):", np.rint(rgb).astype(int))
print("Controls, L* a* b*:")
print(f"  constant background {bound_at_zero:.3f}:", np.round(lab_flat, 2))
print(f"    its R at 450 nm: {refl(HC/450, flat):.4f}")
print("  no Drude term:", np.round(lab_no_drude, 2))
print("  doubled Drude damping:", np.round(lab_lossy, 2))
print(f"    its R at the dip: {R_dip_lossy:.4f}")
print("  6500 K thermal light:", np.round(lab_thermal, 2))
print("Ep (eV), zero (eV), dip (eV), L*, a*, b*:")
for row in scan:
    print("  " + "  ".join(f"{v:.3f}" for v in row))
print("success")
```

Printed output:

```
Parameters (energies in eV): {'eps_inf': 3.0, 'Ep': 6.3, 'g': 0.2, 'S': 3.0, 'E0': 3.0, 'G': 0.6}
hc = 1239.842 eV nm
eps at 2.3 eV: formula 1.94655+3.02554j, time domain 1.94655+3.02554j
eps1 at 2.3 eV from Kramers-Kronig: 1.94655
Upward zero of eps1: 2.1366 eV = 580.3 nm
Undamped estimate of this zero: 2.1084 eV
Downward zero inside Lorentz line: 2.9706 eV
eps2 and R at upward zero: 2.431, 0.2175
Wavelength (nm), E (eV), eps1, eps2, R:
  700  1.7712    -5.034    2.219  0.7411
  650  1.9074    -2.974    2.159  0.5958
  600  2.0664    -0.867    2.291  0.3196
  550  2.2543     1.408    2.813  0.1574
  500  2.4797     4.030    4.401  0.2182
  450  2.7552     5.862    9.839  0.3582
  420  2.9520     0.863   15.165  0.4815
Dip: E = 2.2645 eV = 547.5 nm, R = 0.1572
At dip: eps1 = 1.5290, eps2 = 2.8571, |eps| = 3.2405
At dip: n = 1.5443, k = 0.9251
Slopes at dip: eps1' = 11.799, eps2' = 4.396 per eV
Balance terms at dip: 0.5077 and -0.5077 per eV
Floor of R for eps2 at dip: 0.1493
eps1 that would reach this floor: 2.3495
Lowest energy where spectrum touches its floor: 2.3593 eV
R at that energy: 0.1734
White X, Y, Z: [0.9986 1.     0.9991]  x, y: [0.3331 0.3336]
Sample X, Y, Z: [0.3346 0.2418 0.3528]  x, y: [0.3601 0.2603]
CIELAB L*, a*, b*: 56.27, 35.77, -16.75
Chroma 39.50, hue angle 334.9 degrees
Locus x, y at 440 nm: [0.1698 0.009 ]
Locus x, y at 640 nm: [0.7217 0.2783]
Weights on blue and red ends: 0.1998, 0.1534
Complementary wavelength: 531.4 nm
Approximate sRGB (0 to 255): [182 112 165]
Controls, L* a* b*:
  constant background 8.619: [47.01 56.47 20.31]
    its R at 450 nm: 0.0903
  no Drude term: [ 58.12   2.02 -15.58]
  doubled Drude damping: [ 56.86  27.07 -16.78]
    its R at the dip: 0.1878
  6500 K thermal light: [ 55.68  36.24 -17.82]
Ep (eV), zero (eV), dip (eV), L*, a*, b*:
  5.800  2.019  2.160  49.301  22.801  -28.637
  6.300  2.137  2.265  56.271  35.773  -16.753
  6.800  2.244  2.356  64.840  37.269  -2.487
success
```
